**Chlorine fine structure in the atomisation energy of SiCl₄**

The program tests the result that four chlorine atoms lower a spin-orbit-free atomisation energy of SiCl₄ by 4Δ/3, where Δ = 882 cm⁻¹ is the splitting between the J = 1/2 and J = 3/2 levels. It diagonalises the many-electron spin-orbit operator of a p⁵ shell, with one-electron constant ζ = 2Δ/3, and asserts the level order, the J values, the splitting and the zero mean shift. The output gives 294.0 cm⁻¹ per atom and 14.07 kJ/mol for four atoms; the reversed level order of a p¹ shell would give 28.14 kJ/mol. A nine-state diagonalisation confirms the fraction 2/3 for silicon, which adds roughly 1.8 kJ/mol at 0 K. At 298.15 K the thermal energy of silicon's own levels, which the program leaves out, offsets about 1.3 kJ/mol of this and leaves about 0.4 kJ/mol. In a six-electron bond model the program asserts that the first-order molecular shift vanishes and that the second-order formula agrees with diagonalisation within 2 %; four model bonds, each evenly shared, give −0.13 kJ/mol for the coupling of chlorine lone pairs to antibonding orbitals alone, not for the whole molecular shift. The thermal energy of the chlorine levels is asserted against a numerical derivative of the partition function, and it reduces the chlorine part of the lowering to 13.77 kJ/mol at 298.15 K. The last number, 3.35, is the factor by which the forgotten chlorine correction changes an equilibrium constant at 1400 K if the error for one SiCl₄ enters the reaction energy in full, with no cancellation from other chlorides.

## Program and output

```python
"""
Result under test: a spin-orbit-free calculation places atomic Cl at the
centroid of its 2P term, Delta/3 above the true ground level J=3/2.
Four Cl atoms therefore lower the atomisation energy of closed-shell SiCl4
by 4*Delta/3, about 14.1 kJ/mol for Delta = 882 cm^-1.

Symbols: Delta = E(J=1/2) - E(J=3/2) of Cl; zeta = one-electron spin-orbit
constant of the Cl 3p shell, in h = zeta * l.s; J = total angular momentum.
The bond model has one Cl p shell and one Si hybrid orbital, six electrons.
"""
import numpy as np
from scipy import constants as const

# ---------- inputs ----------
delta = 882.0                 # cm^-1, Cl fine-structure splitting
n_chlorine = 4
silicon_span = 220.0          # cm^-1, rough span of the Si 3P term
gap_ev = 8.0                  # eV, model gap lone pair -> antibonding
cl_weight = 0.5               # model Cl p weight in antibonding orbital
bonding_ev = -3.0             # eV, model bonding level below lone pairs
room_t = 298.15               # K
process_t = 1400.0            # K, rough silicon epitaxy temperature

# ---------- unit conversion ----------
kj_per_cm = const.h * const.c * 100 * const.N_A / 1000
ev_per_cm = 100 * const.physical_constants[
    "inverse meter-electron volt relationship"][0]
kj_per_ev = const.e * const.N_A / 1000
assert abs(kj_per_cm / (ev_per_cm * kj_per_ev) - 1) < 1e-7


def angular_momentum(j):
    """Matrices (x, y, z) for quantum number j, in units of hbar."""
    m = np.arange(j, -j - 1, -1)
    raising = np.diag(np.sqrt(j * (j + 1) - m[1:] * (m[1:] + 1)), 1)
    lowering = raising.T
    return [(raising + lowering) / 2 + 0j,
            (raising - lowering) / 2j,
            np.diag(m) + 0j]


l_mats = angular_momentum(1)
s_mats = angular_momentum(0.5)
l_dot_s = sum(np.kron(a, b) for a, b in zip(l_mats, s_mats))
j_one = [np.kron(a, np.eye(2)) + np.kron(np.eye(3), b)
         for a, b in zip(l_mats, s_mats)]

# ---------- many-electron p shell with antisymmetry built in ----------
n_orb = 6
annihilate = np.array([[0.0, 1.0], [0.0, 0.0]])
parity = np.diag([1.0, -1.0])
destroyers = []
for p in range(n_orb):
    op = np.eye(1)
    for q in range(n_orb):
        factor = parity if q < p else annihilate if q == p else np.eye(2)
        op = np.kron(op, factor)
    destroyers.append(op)


def many_electron(one_body):
    total = np.zeros((2**n_orb, 2**n_orb), dtype=complex)
    for p in range(n_orb):
        for q in range(n_orb):
            if abs(one_body[p, q]) > 1e-14:
                total += one_body[p, q] * destroyers[p].T @ destroyers[q]
    return total


zeta = 2 * delta / 3
number = np.rint(np.diag(many_electron(np.eye(n_orb))).real).astype(int)
h_so = many_electron(zeta * l_dot_s)
j_squared = sum(many_electron(a) @ many_electron(a) for a in j_one)


def shell_levels(electrons):
    keep = np.where(number == electrons)[0]
    energies, states = np.linalg.eigh(h_so[np.ix_(keep, keep)])
    j2 = states.conj().T @ j_squared[np.ix_(keep, keep)] @ states
    return energies, np.diag(j2).real


e_p5, j2_p5 = shell_levels(5)
e_p1, j2_p1 = shell_levels(1)
e_p6, _ = shell_levels(6)

# Inverted order for five electrons: four J=3/2 states below two J=1/2.
assert np.allclose(j2_p5, [3.75] * 4 + [0.75] * 2, atol=1e-8)
assert np.allclose(j2_p1, [0.75] * 2 + [3.75] * 4, atol=1e-8)
assert np.ptp(e_p5[:4]) < 1e-8 and np.ptp(e_p5[4:]) < 1e-8
assert abs((e_p5[4] - e_p5[0]) - delta) < 1e-8
# The spin-orbit-free term energy (zero here) is the centroid.
assert abs(e_p5.mean()) < 1e-8
assert abs(e_p6[0]) < 1e-8
shift_cl = delta / 3
assert abs(-e_p5[0] - shift_cl) < 1e-8
shift_regular = -e_p1[0]
assert abs(shift_regular - 2 * delta / 3) < 1e-8

total_cm = n_chlorine * shift_cl
total_kj = total_cm * kj_per_cm
diagonalised_kj = -n_chlorine * e_p5[0] * ev_per_cm * kj_per_ev
assert abs(total_kj - diagonalised_kj) < 1e-5
assert abs(diagonalised_kj - 14.1) < 0.05

# ---------- silicon: nine states of a 3P term, J=0 lowest ----------
si_levels = np.linalg.eigvalsh(
    sum(np.kron(a, b) for a, b in zip(l_mats, l_mats)))
si_fraction = (si_levels.mean() - si_levels[0]) / np.ptp(si_levels)
assert abs(si_fraction - 2 / 3) < 1e-10
si_kj = si_fraction * silicon_span * kj_per_cm

# ---------- closed-shell bond model ----------
# Spatial order: Cl p(m=1), p(m=0, along bond), p(m=-1), Si hybrid.
anti = np.array([0, np.sqrt(cl_weight), 0, -np.sqrt(1 - cl_weight)])
bond = np.array([0, np.sqrt(1 - cl_weight), 0, np.sqrt(cl_weight)])
h_bond = np.kron(gap_ev * np.outer(anti, anti)
                 + bonding_ev * np.outer(bond, bond), np.eye(2)) + 0j
zeta_ev = zeta * ev_per_cm
coupling = np.zeros((8, 8), dtype=complex)
coupling[:6, :6] = zeta_ev * l_dot_s
levels0, orbitals0 = np.linalg.eigh(h_bond)
occupied = orbitals0[:, :6]
first_order = np.trace(occupied.conj().T @ coupling @ occupied).real
assert abs(first_order) < 1e-12
levels1 = np.linalg.eigvalsh(h_bond + coupling)
exact_change = levels1[:6].sum() - levels0[:6].sum()
second_order = -zeta_ev**2 * cl_weight / gap_ev
# Next order is smaller by about zeta/gap, which is near one per cent.
assert abs(exact_change / second_order - 1) < 0.02
molecule_kj = n_chlorine * exact_change * kj_per_ev

# ---------- thermal population of the upper Cl level ----------
k_cm = const.k / (const.h * const.c * 100)


def log_partition(beta):
    return np.log(np.exp(-beta * (e_p5 - e_p5[0])).sum())


boltzmann = np.exp(-delta / (k_cm * room_t))
upper_fraction = 2 * boltzmann / (4 + 2 * boltzmann)
thermal_cm = delta * upper_fraction
beta_room = 1 / (k_cm * room_t)
step = 1e-4 * beta_room
numeric_thermal = -(log_partition(beta_room + step)
                    - log_partition(beta_room - step)) / (2 * step)
assert abs(numeric_thermal / thermal_cm - 1) < 1e-5
thermal_kj = n_chlorine * thermal_cm * kj_per_cm

# ---------- consequence for an equilibrium constant ----------
k_factor = np.exp(total_kj * 1000 / (const.R * process_t))

print(f"Cl splitting Delta (input): {delta:.0f} cm^-1")
print(f"one-electron constant zeta: {zeta:.0f} cm^-1")
print(f"Cl J=3/2 level from centroid: {e_p5[0]:.1f} cm^-1")
print(f"Cl J=1/2 level from centroid: {e_p5[-1]:.1f} cm^-1")
print(f"conversion: 1 cm^-1 = {kj_per_cm:.7f} kJ/mol")
print(f"lowering per Cl atom: {shift_cl:.1f} cm^-1")
print(f"lowering per Cl atom: {shift_cl * kj_per_cm:.3f} kJ/mol")
print(f"lowering for four Cl atoms: {total_cm:.1f} cm^-1")
print(f"lowering for four Cl atoms: {total_kj:.2f} kJ/mol")
wrong_kj = n_chlorine * shift_regular * kj_per_cm
print(f"four atoms if level order were reversed: {wrong_kj:.2f} kJ/mol")
print(f"Si 3P span (rough input): {silicon_span:.0f} cm^-1")
print(f"Si centroid above J=0: {si_fraction * silicon_span:.0f} cm^-1")
print(f"extra lowering from Si (rough): {si_kj:.1f} kJ/mol")
print(f"lowering, Si and four Cl (rough): {total_kj + si_kj:.1f} kJ/mol")
print(f"bond model gap (input): {gap_ev:.1f} eV")
print(f"bond model Cl weight (input): {cl_weight:.2f} (no unit)")
print(f"bond model bonding level (input): {bonding_ev:.1f} eV")
print(f"zeta in the bond model: {zeta_ev:.4f} eV")
print(f"second-order formula, one bond: {second_order * 1000:.3f} meV")
print(f"exact model change, one bond: {exact_change * 1000:.3f} meV")
print(f"model molecular change, four bonds: {molecule_kj:.2f} kJ/mol")
print(f"room temperature (input): {room_t:.2f} K")
print(f"Cl atoms in J=1/2 at that T: {100 * upper_fraction:.2f} %")
print(f"thermal energy of one Cl: {thermal_cm:.2f} cm^-1")
print(f"thermal offset, four Cl: {thermal_kj:.2f} kJ/mol")
print(f"net Cl lowering at that T: {total_kj - thermal_kj:.2f} kJ/mol")
print(f"process temperature (rough input): {process_t:.0f} K")
print(f"equilibrium constant error factor: {k_factor:.2f} (no unit)")
print("all good")
```

Output:

```
Cl splitting Delta (input): 882 cm^-1
one-electron constant zeta: 588 cm^-1
Cl J=3/2 level from centroid: -294.0 cm^-1
Cl J=1/2 level from centroid: 588.0 cm^-1
conversion: 1 cm^-1 = 0.0119627 kJ/mol
lowering per Cl atom: 294.0 cm^-1
lowering per Cl atom: 3.517 kJ/mol
lowering for four Cl atoms: 1176.0 cm^-1
lowering for four Cl atoms: 14.07 kJ/mol
four atoms if level order were reversed: 28.14 kJ/mol
Si 3P span (rough input): 220 cm^-1
Si centroid above J=0: 147 cm^-1
extra lowering from Si (rough): 1.8 kJ/mol
lowering, Si and four Cl (rough): 15.8 kJ/mol
bond model gap (input): 8.0 eV
bond model Cl weight (input): 0.50 (no unit)
bond model bonding level (input): -3.0 eV
zeta in the bond model: 0.0729 eV
second-order formula, one bond: -0.332 meV
exact model change, one bond: -0.331 meV
model molecular change, four bonds: -0.13 kJ/mol
room temperature (input): 298.15 K
Cl atoms in J=1/2 at that T: 0.70 %
thermal energy of one Cl: 6.21 cm^-1
thermal offset, four Cl: 0.30 kJ/mol
net Cl lowering at that T: 13.77 kJ/mol
process temperature (rough input): 1400 K
equilibrium constant error factor: 3.35 (no unit)
all good
```
